# Energetic span under potential and the monotonic Tafel slope

A catalytic cycle at an electrode has one turnover frequency but many free-energy differences that may limit it. For a serial cycle on independent sites, the steady-state rate can be written as a factor set by the reaction free energy, divided by a sum of exponentials of all these differences, called spans. Each span shifts linearly with the overpotential, and this fixes the sign of the curvature of the Tafel plot.

## Premises and conventions

1. **Sites.** All active sites are identical and independent, and their density $\Gamma$ does not depend on potential. Free energies do not depend on coverage.
2. **Serial cycle.** A site passes through the states $j=1,\dots,N$ in order and then returns to state 1. Step $i$ connects state $i$ with state $i+1$. There are no branches.
3. **Reservoirs.** Temperature and the activities of all dissolved and gaseous species at the surface are constant. Their chemical potentials, and that of the electrons in the electrode, are included in the free energies $G_j$ of the states and $G_i^\ddagger$ of the transition states.
4. **Rate constants.** With $k_B$ the Boltzmann constant and $h$ the Planck constant,
$$k_i=\frac{k_BT}{h}\,e^{-(G_i^\ddagger-G_i)/k_BT},\qquad k_{-i}=\frac{k_BT}{h}\,e^{-(G_i^\ddagger-G_{i+1})/k_BT}.$$
Both directions share one transition state, so their ratio obeys detailed balance.
5. **Electrons.** The reaction is an oxidation. Step $i$ releases $m_i$ electrons to the electrode, with $m_i=1$ for an electrochemical step and $m_i=0$ for a chemical one. One cycle releases $n=\sum_{i=1}^N m_i\ge 1$ electrons.
6. **Linear response.** The overpotential $\eta$ is measured from the equilibrium potential of the overall reaction and is positive in the anodic direction. It changes free energies solely through the energy of the released electrons. In the transition state of step $i$ a constant fraction $\beta_i$ of the step's shift has developed, with $0\le\beta_i\le m_i$. A chemical step therefore has $\beta_i=0$.
7. **Steady state.** The probability $\theta_j$ of finding a site in state $j$ is constant in time.

It is convenient to unfold the cycle by letting the indices run beyond $N$. After one turn the site is restored, but the reservoirs have changed by the reaction free energy $\Delta G_r$. Hence
$$G_{j+N}=G_j+\Delta G_r,\qquad G^\ddagger_{i+N}=G^\ddagger_i+\Delta G_r,\qquad \theta_{j+N}=\theta_j .$$

## The turnover frequency from a sum over spans

In the steady state every step carries the same net rate $r$ per site, because a difference between successive steps would change the probability of the state between them:
$$r=k_i\theta_i-k_{-i}\theta_{i+1}.$$

Define $A_j=\theta_j\,e^{G_j/k_BT}$. Inserting the rate constants gives
$$r=\frac{k_BT}{h}\,e^{-G_i^\ddagger/k_BT}\,(A_i-A_{i+1}),$$
and therefore
$$A_i-A_{i+1}=\frac{rh}{k_BT}\,e^{G_i^\ddagger/k_BT}.$$

Now add these equations over one full turn that starts at state $j$, that is, for $i=j,\dots,j+N-1$. The left side telescopes to $A_j-A_{j+N}$. The unfolding rules give $A_{j+N}=A_j\,e^{\Delta G_r/k_BT}$, so
$$A_j\left(1-e^{\Delta G_r/k_BT}\right)=\frac{rh}{k_BT}\sum_{i=j}^{j+N-1}e^{G_i^\ddagger/k_BT}.$$

Multiply by $e^{-G_j/k_BT}$, which turns $A_j$ back into $\theta_j$:
$$\theta_j\left(1-e^{\Delta G_r/k_BT}\right)=\frac{rh}{k_BT}\sum_{i=j}^{j+N-1}e^{\delta E_{ij}/k_BT},\qquad \delta E_{ij}=G_i^\ddagger-G_j .$$

The quantity $\delta E_{ij}$ is the span from state $j$ to a transition state that lies ahead of it within one turn. Summing over $j=1,\dots,N$ and using $\sum_j\theta_j=1$ yields
$$\boxed{\,r=\frac{k_BT}{h}\,\frac{1-e^{\Delta G_r/k_BT}}{Z},\qquad Z=\sum_{j=1}^{N}\sum_{i=j}^{j+N-1}e^{\delta E_{ij}/k_BT}\,}$$

There are $N^2$ spans. If a transition state lies behind state $j$ in the original numbering, its unfolded image is used, and $\Delta G_r$ enters the span through that image.

## Span weights, rate control and coverage

Define the normalised weights
$$p_{ij}=\frac{e^{\delta E_{ij}/k_BT}}{Z},\qquad \sum_{ij}p_{ij}=1 .$$

Their partial sums have a direct meaning. Dividing the equation for $\theta_j$ by its sum over all states gives
$$\theta_j=\sum_{i=j}^{j+N-1}p_{ij}.$$
Summed over transition states, the weights are the coverages.

Next, shift the free energy of one transition state $i$ together with its unfolded images, keeping $\Delta G_r$ and all other free energies fixed. For each starting state $j$, exactly one image of this transition state occurs in $Z$. The degree of rate control is therefore
$$X_i=-k_BT\,\frac{\partial\ln r}{\partial G_i^\ddagger}=k_BT\,\frac{\partial\ln Z}{\partial G_i^\ddagger}=\sum_{j=1}^{N}p_{ij},$$
where $p_{ij}$ denotes the weight of the image that belongs to $j$. Summed over states, the weights are the degrees of rate control. The single weight $p_{ij}$ thus measures the control exerted by one pair of resting state and transition state.

## Spans under potential

Let $q_j$ be the number of electrons released on the way from state 1 to state $j$, so that $q_1=0$, $q_{i+1}=q_i+m_i$ and $q_{j+N}=q_j+n$. An electron released to an electrode whose potential is higher by $\eta$ has an energy lower by $e\eta$, where $e$ is the elementary charge. Premise 6 then gives
$$G_j(\eta)=G_j(0)-q_j\,e\eta,\qquad G_i^\ddagger(\eta)=G_i^\ddagger(0)-(q_i+\beta_i)\,e\eta .$$

Subtracting the first from the second,
$$\delta E_{ij}(\eta)=\delta E_{ij}(0)-a_{ij}\,e\eta,\qquad a_{ij}=n_{ij}+\beta_i,\qquad n_{ij}=q_i-q_j .$$

Here $n_{ij}$ counts the electrons released between state $j$ and the state just before transition state $i$. Since $i\ge j$ in the unfolded cycle, $n_{ij}\ge0$ and $a_{ij}\ge0$. At $\eta=0$ the overall reaction is in equilibrium, so $\Delta G_r(0)=0$ and
$$\Delta G_r(\eta)=-n\,e\eta .$$

With the dimensionless overpotential $x=e\eta/k_BT$, the rate becomes
$$r(x)=\frac{k_BT}{h}\,\frac{1-e^{-nx}}{Z(x)},\qquad Z(x)=\sum_{ij}e^{\delta E_{ij}(0)/k_BT}\,e^{-a_{ij}x}.$$

## The apparent transfer coefficient

The current density is $J=ne\Gamma r$. Because $ne\Gamma$ is constant, $J$ and $r$ have the same logarithmic derivative. For $\eta>0$ define
$$\alpha_{\rm app}=\frac{d\ln J}{dx}=\frac{d}{dx}\ln\left(1-e^{-nx}\right)-\frac{1}{Z}\frac{dZ}{dx}.$$

The first derivative is $ne^{-nx}/(1-e^{-nx})=n/(e^{nx}-1)$. In the second, each term of $Z$ brings down a factor $-a_{ij}$. Hence
$$\boxed{\,\alpha_{\rm app}=\frac{n}{e^{nx}-1}+\langle a\rangle,\qquad \langle a\rangle=\sum_{ij}p_{ij}\,(n_{ij}+\beta_i)\,}$$

The first term comes from the back reaction and tends to zero as $nx\to\infty$. Far from equilibrium, $\alpha_{\rm app}$ is thus the mean of $n_{ij}+\beta_i$, weighted by the control that each span exerts on the rate.

## Why the Tafel slope rises

The weights themselves depend on potential. From $\ln p_{ij}=\delta E_{ij}(0)/k_BT-a_{ij}x-\ln Z$ and $d\ln Z/dx=-\langle a\rangle$,
$$\frac{dp_{ij}}{dx}=p_{ij}\left(\langle a\rangle-a_{ij}\right).$$
A rising overpotential moves weight away from spans with a large $a_{ij}$, since these shrink fastest. For the mean this gives
$$\frac{d\langle a\rangle}{dx}=\sum_{ij}a_{ij}\,p_{ij}\left(\langle a\rangle-a_{ij}\right)=\langle a\rangle^2-\langle a^2\rangle=-\mathrm{Var}(a).$$

Differentiating the back-reaction term as well,
$$\boxed{\,\frac{d\alpha_{\rm app}}{dx}=-\frac{n^2e^{nx}}{(e^{nx}-1)^2}-\mathrm{Var}(n_{ij}+\beta_i)<0\,}$$

A variance cannot be negative, and the first term is strictly negative for $x>0$. Far from equilibrium that term vanishes and the variance alone remains, so that $d\alpha_{\rm app}/dx=-\mathrm{Var}(n_{ij}+\beta_i)\le0$ in this limit.

The Tafel slope is
$$b=\frac{d\eta}{d\log_{10}J}=\frac{k_BT\ln10}{e\,\alpha_{\rm app}} .$$
It is positive and finite for $\eta>0$, because $n/(e^{nx}-1)>0$ and $\langle a\rangle\ge0$. Since $d\eta=(k_BT/e)\,dx$,
$$\frac{db}{d\eta}=-\frac{\ln10}{\alpha_{\rm app}^2}\,\frac{d\alpha_{\rm app}}{dx}=\frac{\ln10}{\alpha_{\rm app}^2}\left[\mathrm{Var}(a)+\frac{n^2e^{nx}}{(e^{nx}-1)^2}\right]>0 .$$

Under the seven premises the Tafel slope therefore increases with overpotential throughout $\eta>0$. Two limits follow.

- **Small overpotential.** As $x\to0^+$, $n/(e^{nx}-1)$ grows as $1/x$. Hence $\alpha_{\rm app}\to\infty$ and $b\to0$.
- **Large overpotential.** The terms of $Z$ with the smallest $a_{ij}$ decay most slowly and take all the weight. The pair $i=j$ has $n_{ii}=0$, so this smallest value is the smallest $\beta_i$ in the cycle. If the cycle contains a chemical step, the value is zero: $\alpha_{\rm app}\to0$, the slope grows without bound, and the rate approaches a plateau.

Conversely, a Tafel slope that falls with rising anodic overpotential is incompatible with the premises taken together, and at least one of them must then be given up.

## Illustration: oxygen evolution with a chemical O–O step

Consider a model site M on a cobalt oxide surface that evolves oxygen by $2\,\mathrm{H_2O}\to\mathrm{O_2}+4\,\mathrm{H^+}+4e^-$. The cycle has $N=5$ steps and $n=4$. Step 3 forms the O–O bond without releasing an electron:

1. $\mathrm{M{-}OH_2\to M{-}OH+H^++}e^-$
2. $\mathrm{M{-}OH\to M{-}O+H^++}e^-$
3. $\mathrm{M{-}O+H_2O\to M{-}OOH_2}$
4. $\mathrm{M{-}OOH_2\to M{-}OOH+H^++}e^-$
5. $\mathrm{M{-}OOH+H_2O\to M{-}OH_2+O_2+H^++}e^-$

The mechanism, the free energies at $\eta=0$ and the symmetry factors in the table are assumed. The zero of energy is state 1.

| $j$ | State | $q_j$ | $G_j(0)$ (eV) | $G_j^\ddagger(0)$ (eV) | $\beta_j$ |
|---|---|---|---|---|---|
| 1 | M–OH₂ | 0 | 0 | 0.35 | 0.5 |
| 2 | M–OH | 1 | 0.05 | 0.75 | 0.5 |
| 3 | M–O | 2 | 0.45 | 1.15 | 0 |
| 4 | M–OOH₂ | 2 | 0.55 | 0.85 | 0.5 |
| 5 | M–OOH | 3 | 0.35 | 0.65 | 0.5 |

**Reading the slope.** Let the Tafel slope be 59 mV/dec at 298.15 K. Then
$$\alpha_{\rm app}=\frac{k_BT\ln10}{e\,b}$$
equals 1.00. If one span carries the weight far from equilibrium, it has $n_{ij}+\beta_i\approx1$. In this model the span from M–OH to the transition state of the O–O step has exactly this property: one electron is released in step 2, so $n_{32}=1$, and the chemical step has $\beta_3=0$.

**Competing spans.** Three spans end at the transition state of step 3 without an intervening completion of the cycle:
$$\begin{aligned}
\delta E_{31}&=G_3^\ddagger(0)-2e\eta,\\
\delta E_{32}&=G_3^\ddagger(0)-G_2(0)-e\eta,\\
\delta E_{33}&=G_3^\ddagger(0)-G_3(0).
\end{aligned}$$
Their values of $a_{ij}$ are 2, 1 and 0. The first two are equal at $e\eta=G_2(0)$, or $\eta=$ 0.05 V. The last two are equal at $e\eta=G_3(0)-G_2(0)$, or $\eta=$ 0.40 V. Halfway between, at $\eta=$ 0.225 V, the first and third are equal. Their contributions to the mean then balance about 1, so these three spans together give $\langle a\rangle=1$.

**Full sum.** The next table uses all 25 spans and the back-reaction term.

| $\eta$ (V) | $\alpha_{\rm app}$ | $\mathrm{Var}(a)$ | $b$ (mV/dec) | $r$ (1/s) |
|---|---|---|---|---|
| 0.05 | 1.50 | 0.250 | 39.4 | 5.54 × 10⁻⁶ |
| 0.225 | 1.00 | 0.00220 | 59.2 | 0.0100 |
| 0.40 | 0.500 | 0.250 | 118 | 4.57 |
| 0.45 | 0.125 | 0.109 | 473 | 7.99 |

The smallest combined weight of the three spans in the four rows is 0.9998. The resting state thus changes from M–OH₂ through M–OH to M–O while the same transition state keeps control. At each change the number of electrons in the controlling span drops by one, and the Tafel slope rises.

**Variance as a test of the assignment.** At $\eta=$ 0.225 V the model gives $db/d\eta=$ 0.00507 mV/dec per mV. An equal mixture of two spans with $a=2$ and $a=0$ would also have $\alpha_{\rm app}=1$ far from equilibrium, but its variance would be 1 and its $db/d\eta$ would be $\ln10=$ 2.30 mV/dec per mV. The slope at one potential fixes the mean of $n_{ij}+\beta_i$; its change with potential reveals the spread.

**Plateau.** At large overpotential the span $\delta E_{33}$ alone remains, because it is the one span with $a_{ij}=0$. The turnover frequency of the model approaches
$$r_\infty=\frac{k_BT}{h}\,e^{-[G_3^\ddagger(0)-G_3(0)]/k_BT},$$
which is 9.14 per second.